**Polar gap closing, charge transfer and flattening in thin films**

The program examines a film of $N$ bilayers with period $h$, buckling $z$, cell area $A$, polarization $P$, bulk gap $E_0$ and dielectric constant $\varepsilon$. The gap law under test is $E_g=E_0-eL(P-s)/(\varepsilon_0\varepsilon)$, where $L=(N-1)h+z$ and $s$ is the charge per area moved between the outer planes. It asserts that direct sums over charged planes reproduce the macroscopic voltage and energy. It also asserts that self-consistent tight-binding films follow the gap slope, depolarization energy and charge transfer predicted from bulk quantities, within stated tolerances of 4 to 6 per cent. Grid minimizations test the flattening criterion and the crossing between flat and polar films. For rough ZnO parameters, the output shows the first polar film at 19 bilayers with rigid buckling and at 16 with a relaxed buckling common to all bilayers. Changing the flattening cost, adding an in-plane kinetic energy of the electrons or lowering the compensation cost, one at a time and by the amounts tried, gives relaxed results from 9 to 24 bilayers. This range is not a bound on the crossing. For rough LaAlO$_3$/SrTiO$_3$ parameters, the linear law closes the gap at 3.23 unit cells.

## Numerical check

```python
"""
Polar films of N cation-anion bilayers: gap closing, charge transfer, flattening.
Result under test (s = charge per area moved between the outer planes):
  gap(N) = E0 - e*L*(P - s)/(eps0*eps),   L = (N-1)*h + z,   P = Q*z/(A*h)
  energy per cell = N*w(z) + A*[L*(P-s)^2 + (h-z)*P^2]/(2*eps0*eps) + A*s*E0/e
A cell area, h bilayer period, z buckling, Q ionic charge, E0 bulk gap,
eps electronic dielectric constant, w(z) zero-field energy per bilayer.
A flat film has z = 0 and P = 0. Units: nm, eV, volt, elementary charge.
Charges P and s are often carried per cell, that is multiplied by A.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

COUL = const.e / (const.epsilon_0 * 1e-9)        # e/eps0 in V nm
HBAR2_M = const.hbar**2 / const.m_e / const.e * 1e18   # eV nm^2

# ---------- 1. Charged planes: pair sums against the macroscopic split ------
def plane_film(n_bi, z, h, sigma, s):
    """Voltage between outer planes and energy per area, with eps0 = 1."""
    pos = np.array([n * h + d for n in range(n_bi) for d in (0.0, z)])
    charge = np.tile([-sigma, sigma], n_bi).astype(float)
    charge[0] += s
    charge[-1] -= s
    pot = -0.5 * np.abs(pos[:, None] - pos[None, :]) @ charge
    return pot[-1] - pot[0], 0.5 * charge @ pot

def plane_bulk_energy(z, h, sigma, m_max=200000):
    """Zero-field bulk energy per bilayer and area from a Fourier sum."""
    g = 2 * np.pi * np.arange(1, m_max + 1) / h
    return np.sum(2 * sigma**2 * (1 - np.cos(g * z)) / g**2) / h

for n_bi, z, h, sigma, s in [(1, 0.3, 1.1, 1.3, 0.2), (4, 0.25, 1.0, 0.9, 0.0),
                             (7, 0.4, 1.3, 1.7, 0.35)]:
    u_bulk = plane_bulk_energy(z, h, sigma)
    offset = 2 * u_bulk / sigma                  # bulk cation-anion voltage
    volt, u_film = plane_film(n_bi, z, h, sigma, s)
    pol, length = sigma * z / h, (n_bi - 1) * h + z
    assert abs(volt - offset - length * (pol - s)) < 1e-4   # Fourier cut-off
    excess = u_film - n_bi * u_bulk + s * offset
    split = 0.5 * (length * (pol - s)**2 + (h - z) * pol**2)
    assert abs(excess - split) < 1e-4

# ---------- 2. Self-consistent tight-binding film against bulk quantities ---
TB_AREA, TB_H, TB_Z = 0.0915, 0.26, 0.0015
DELTA, T_IN, T_OUT, BETA = 2.0, 1.0, 0.3, 20.0   # eV, eV, eV, 1/nm

def interlayer_hops(z):
    return T_OUT * np.exp(BETA * z), T_OUT * np.exp(-BETA * z)

def tb_bulk(z, nk=800):
    """Zero-field bulk: polar charge, eps, gap and energy per cell."""
    near, far = interlayer_hops(z)
    k = 2 * np.pi * np.arange(nk) / nk
    f = T_IN + near * np.exp(-1j * k) + far * np.exp(1j * k)
    df = -1j * near * np.exp(-1j * k) + 1j * far * np.exp(1j * k)
    ham = np.zeros((nk, 2, 2), complex)
    ham[:, 0, 0] = -DELTA
    ham[:, 0, 1], ham[:, 1, 0] = -f, -f.conj()
    offset = 0.0
    for _ in range(300):
        ham[:, 1, 1] = DELTA - offset
        energy, vec = np.linalg.eigh(ham)
        weight = np.mean(np.abs(vec[:, 1, 0])**2)
        ion = 2 - 2 * weight
        new = COUL / TB_AREA * ion * z * (1 - z / TB_H)
        change, offset = abs(new - offset), new
        if change < 1e-13:
            break
    assert change < 1e-11
    val, con = vec[:, :, 0], vec[:, :, 1]
    overlaps = np.sum(val.conj() * np.roll(val, -1, axis=0), axis=1)
    phase = -np.angle(np.prod(overlaps / np.abs(overlaps)))
    polar = ion * z / TB_H - phase / np.pi       # e per cell
    dham = np.zeros_like(ham)
    dham[:, 0, 1], dham[:, 1, 0] = -df, -df.conj()
    element = np.einsum('ki,kij,kj->k', con.conj(), dham, val)
    split = energy[:, 1] - energy[:, 0]
    alpha = np.mean(4 * np.abs(TB_H * element / split)**2 / split)
    eps = 1 + COUL / (TB_AREA * TB_H) * alpha
    total = 2 * np.mean(energy[:, 0]) + offset * 2 * weight + 0.5 * ion * offset
    gap = energy[:, 1].min() - energy[:, 0].max()
    return polar, eps, gap, total

def tb_film(n_bi, z, moved=0.0):
    """Film with 'moved' electrons per cell taken from valence to conduction
    edge. Returns gap, inner voltage per bilayer, total energy per cell."""
    near, far = interlayer_hops(z)
    size = 2 * n_bi
    h0 = np.zeros((size, size))
    for n in range(n_bi):
        h0[2 * n, 2 * n + 1] = -T_IN
        if n + 1 < n_bi:
            h0[2 * n + 1, 2 * n + 2] = -near
            h0[2 * n, 2 * n + 3] = -far
    h0 = h0 + h0.T + np.diag(np.tile([-DELTA, DELTA], n_bi))
    pos = np.array([n * TB_H + d for n in range(n_bi) for d in (0.0, z)])
    kernel = -0.5 * COUL / TB_AREA * np.abs(pos[:, None] - pos[None, :])
    core = np.tile([0.0, 2.0], n_bi)
    charge = np.tile([-1.7, 1.7], n_bi)
    charge[0] += moved
    charge[-1] -= moved
    for _ in range(3000):
        pot = kernel @ charge
        level, vec = np.linalg.eigh(h0 - np.diag(pot))
        anion_weight = np.sum(vec[0::2]**2, axis=0)
        order = np.argsort(-anion_weight)
        valence, conduction = order[:n_bi], order[n_bi:]
        homo = valence[np.argmax(level[valence])]
        lumo = conduction[np.argmin(level[conduction])]
        occ = np.zeros(size)
        occ[valence] = 2.0
        occ[homo] -= moved
        occ[lumo] += moved
        residue = core - vec**2 @ occ - charge
        if np.max(np.abs(residue)) < 1e-10:
            break
        charge = charge + 0.2 * residue
    assert np.max(np.abs(residue)) < 1e-9, "film not self-consistent"
    band = np.einsum('ia,ij,ja,a->', vec, h0, vec, occ)
    mid = (n_bi - 1) // 2
    return (level[lumo] - level[homo], pot[2 * mid + 2] - pot[2 * mid],
            band + 0.5 * charge @ pot)

tb_polar, tb_eps, tb_gap, tb_energy = tb_bulk(TB_Z)
tb_drop = COUL * tb_polar * TB_H / (TB_AREA * tb_eps)
sizes = list(range(5, 10))
films = [tb_film(n, TB_Z) for n in sizes]
gaps = np.array([item[0] for item in films])
steps = -np.diff(gaps)
assert gaps.min() > 0
# 4 percent: the prediction is linear in a field that is not infinitesimal
assert np.all(np.abs(steps / tb_drop - 1) < 0.04)
assert abs(films[-1][1] / tb_drop - 1) < 0.04
depol_film = films[-1][2] - films[-2][2] - tb_energy
depol_law = 0.5 * tb_polar * tb_drop
assert abs(depol_film / depol_law - 1) < 0.04

# After closure: move charge until the gap of a thick film is just closed.
N_THICK = 40
tb_moved = brentq(lambda x: tb_film(N_THICK, TB_Z, x)[0] - 0.01,
                  0.5 * tb_polar, 0.85 * tb_polar, xtol=1e-7)
thick_drop = tb_film(N_THICK, TB_Z, tb_moved)[1]
thick_law = COUL * (tb_polar - tb_moved) * TB_H / (TB_AREA * tb_eps)
assert abs(thick_drop / thick_law - 1) < 0.04
thick_len = (N_THICK - 1) * TB_H + TB_Z
moved_law = tb_polar - tb_gap * TB_AREA * tb_eps / (COUL * thick_len)
# 6 percent: the law leaves out confinement of the edge states
assert abs(tb_moved / moved_law - 1) < 0.06

# A flattened film has no inner field and keeps its gap.
flat_film = tb_film(10, 0.0)
assert abs(flat_film[1]) < 1e-6
assert flat_film[0] > tb_bulk(0.0)[2] - 1e-6

# ---------- 3. ZnO(0001): polar against flat, rough parameters --------------
A_LAT, H, Z0, ION = 0.325, 0.26, 0.062, 2.0
E0, EPS, W_FLAT, MASS = 3.4, 3.7, 0.15, 0.28
AREA = np.sqrt(3) / 2 * A_LAT**2
STIFF = COUL / (AREA * EPS)                      # V per nm per e
Q0 = ION * Z0 / H                                # polar charge, e per cell
K_DEP = 0.5 * STIFF * H * Q0**2
KINETIC = np.pi * HBAR2_M / (MASS * AREA)        # Fermi energy per e per cell

def energy(n_bi, x, s, w_flat=W_FLAT, gap=E0, kin=0.0):
    z = x * Z0
    q = ION * z / H
    length = (n_bi - 1) * H + z
    return (n_bi * w_flat * (1 - x**2)**2 + s * gap + 0.5 * kin * s**2
            + 0.5 * STIFF * (length * (q - s)**2 + (H - z) * q**2))

def best_charge(n_bi, x, gap=E0, kin=0.0):
    z = x * Z0
    k_len = STIFF * ((n_bi - 1) * H + z)
    return np.maximum(0.0, (k_len * ION * z / H - gap) / (k_len + kin + 1e-30))

X_GRID = np.linspace(0, 1.2, 1201)

def relaxed(n_bi, w_flat=W_FLAT, gap=E0, kin=0.0):
    s = best_charge(n_bi, X_GRID, gap, kin)
    g = energy(n_bi, X_GRID, s, w_flat, gap, kin)
    i = np.argmin(g)
    return X_GRID[i], s[i], g[i]

def first_polar(w_flat=W_FLAT, gap=E0, kin=0.0):
    for n_bi in range(1, 200):
        if relaxed(n_bi, w_flat, gap, kin)[0] > 0.2:
            return n_bi
    raise AssertionError("no transition found")

# Flattening criterion of an insulating film, by direct minimization.
fine = np.linspace(0, 1.2, 120001)
for ratio in (0.3, 0.8, 1.0, 1.5):               # ratio = K / (2 W)
    x_min = fine[np.argmin((1 - fine**2)**2 + 2 * ratio * fine**2)]
    assert abs(x_min - np.sqrt(max(0.0, 1 - ratio))) < 1e-3
# The edge term makes the uncompensated film energy proportional to N.
for n_bi in (1, 3, 8):
    per_layer = energy(n_bi, 1.0, 0.0) / n_bi
    assert abs(per_layer - K_DEP) < 1e-10

n_relaxed = first_polar()
s_grid = np.linspace(0, 0.7, 1401)
for n_bi in (n_relaxed - 1, n_relaxed):
    table = energy(n_bi, X_GRID[:, None], s_grid[None, :])
    i, j = np.unravel_index(np.argmin(table), table.shape)
    assert abs(table[i, j] - relaxed(n_bi)[2]) < 1e-3
    assert (X_GRID[i] > 0.2) == (n_bi == n_relaxed)
# The flat state stays a local minimum at the transition.
assert np.min(energy(n_relaxed, 0.02, s_grid)) > n_relaxed * W_FLAT

edge = 0.5 * STIFF * (H - Z0) * Q0**2
rigid_root = brentq(lambda n: n * W_FLAT - Q0 * E0 - edge
                    + E0**2 / (2 * STIFF * ((n - 1) * H + Z0)), 3, 100)
n_rigid = next(n for n in range(2, 100)
               if np.min(energy(n, 1.0, s_grid)) < n * W_FLAT)
assert n_rigid == int(np.ceil(rigid_root))

x_tr, s_tr, g_tr = relaxed(n_relaxed)
field = STIFF * Q0                               # V/nm
rigid_gap = [E0 - field * ((n - 1) * H + Z0) for n in (1, 2)]
fermi = KINETIC * s_tr

# Contrast: LaAlO3 on SrTiO3, polar charge e/2 per cell set by valence.
LAO_A, LAO_EPS, LAO_E0 = 0.38, 24.0, 3.2
lao_drop = COUL * 0.5 / (LAO_A * LAO_EPS)

# ---------- 4. Output -------------------------------------------------------
print("TIGHT-BINDING TEST FILM")
print(f"buckling {TB_Z:.4f} nm, period {TB_H:.2f} nm, area {TB_AREA:.4f} nm^2")
print(f"bulk gap {tb_gap:.3f} eV, eps {tb_eps:.3f}")
print(f"Berry-phase polar charge {tb_polar:.5f} e per cell")
print(f"predicted gap loss per bilayer {tb_drop:.4f} eV")
for n, gap in zip(sizes, gaps):
    print(f"film N={n}: gap {gap:.4f} eV")
print(f"computed gap loss, N=8 to 9: {steps[-1]:.4f} eV")
print(f"depolarization energy, film {1e3*depol_film:.4f} meV per bilayer")
print(f"depolarization energy, law  {1e3*depol_law:.4f} meV per bilayer")
print(f"N={N_THICK}, gap closed: moved charge {tb_moved:.5f} e per cell")
print(f"N={N_THICK}, moved charge from law {moved_law:.5f} e per cell")
print(f"flat film N=10: gap {flat_film[0]:.3f} eV")
print("ZnO(0001), ROUGH PARAMETERS")
print(f"a {A_LAT:.3f} nm, period {H:.2f} nm, buckling {Z0:.3f} nm")
print(f"ionic charge {ION:.0f} e, gap {E0:.1f} eV, eps {EPS:.1f}")
print(f"flattening cost W {W_FLAT:.2f} eV per bilayer cell")
print(f"cell area {AREA:.5f} nm^2")
print(f"polar charge {Q0:.4f} e per cell")
print(f"polarization {Q0*const.e/(AREA*1e-14)*1e6:.1f} uC/cm^2")
print(f"field in rigid insulating film {field*10:.0f} MV/cm")
print(f"field of one gap per bilayer E0/(e h) {E0/H*10:.0f} MV/cm")
print(f"voltage per rigid bilayer period {field*H:.2f} V")
print(f"critical length L_c {E0/field:.3f} nm")
print(f"rigid formal gap N=1: {rigid_gap[0]:.2f} eV")
print(f"rigid formal gap N=2: {rigid_gap[1]:.2f} eV (negative: closed)")
print(f"depolarization K {K_DEP:.3f} eV per bilayer, K/(2W) {K_DEP/(2*W_FLAT):.2f}")
print(f"charge-transfer cost {Q0*E0:.3f} eV, edge energy {edge:.3f} eV per cell")
print(f"rigid crossing N* {rigid_root:.2f}, first polar film N={n_rigid}")
print(f"relaxed: first polar film N={n_relaxed}, thickness {n_relaxed*H:.2f} nm")
print(f"there: buckling ratio {x_tr:.3f}, moved charge {s_tr:.3f} e per cell")
print(f"there: polar {g_tr:.3f} eV, flat {n_relaxed*W_FLAT:.3f} eV per cell")
for n in (30, 60):
    print(f"N={n}: buckling ratio {relaxed(n)[0]:.3f}")
print("SINGLE CHANGES TO THE ZnO MODEL")
print(f"electron mass {MASS:.2f} m_e, one-subband Fermi energy {fermi:.2f} eV")
print(f"first polar film with that kinetic energy N={first_polar(kin=KINETIC)}")
for w in (0.10, 0.20):
    print(f"W={w:.2f} eV: first polar film N={first_polar(w_flat=w)}")
print(f"compensation at 1.0 eV per e: first polar film N={first_polar(gap=1.0)}")
print(f"0.1 eV surface energy shifts rigid N* by {0.1/W_FLAT:.2f} bilayers")
print("LaAlO3 ON SrTiO3, ROUGH PARAMETERS")
print(f"a {LAO_A:.2f} nm, static eps {LAO_EPS:.0f}, gap {LAO_E0:.1f} eV")
print(f"gap loss per unit cell {lao_drop:.3f} eV")
for n in (1, 2, 3):
    print(f"N={n}: gap {LAO_E0-n*lao_drop:.2f} eV")
print(f"gap closes at N = {LAO_E0/lao_drop:.2f} unit cells")
print("ALL CHECKS PASSED")
```

It prints:

```
TIGHT-BINDING TEST FILM
buckling 0.0015 nm, period 0.26 nm, area 0.0915 nm^2
bulk gap 3.543 eV, eps 1.454
Berry-phase polar charge 0.01191 e per cell
predicted gap loss per bilayer 0.4214 eV
film N=5: gap 2.2465 eV
film N=6: gap 1.8274 eV
film N=7: gap 1.4083 eV
film N=8: gap 0.9892 eV
film N=9: gap 0.5701 eV
computed gap loss, N=8 to 9: 0.4191 eV
depolarization energy, film 2.5043 meV per bilayer
depolarization energy, law  2.5096 meV per bilayer
N=40, gap closed: moved charge 0.00928 e per cell
N=40, moved charge from law 0.00934 e per cell
flat film N=10: gap 4.089 eV
ZnO(0001), ROUGH PARAMETERS
a 0.325 nm, period 0.26 nm, buckling 0.062 nm
ionic charge 2 e, gap 3.4 eV, eps 3.7
flattening cost W 0.15 eV per bilayer cell
cell area 0.09147 nm^2
polar charge 0.4769 e per cell
polarization 83.5 uC/cm^2
field in rigid insulating film 255 MV/cm
field of one gap per bilayer E0/(e h) 131 MV/cm
voltage per rigid bilayer period 6.63 V
critical length L_c 0.133 nm
rigid formal gap N=1: 1.82 eV
rigid formal gap N=2: -4.81 eV (negative: closed)
depolarization K 1.581 eV per bilayer, K/(2W) 5.27
charge-transfer cost 1.622 eV, edge energy 1.204 eV per cell
rigid crossing N* 18.68, first polar film N=19
relaxed: first polar film N=16, thickness 4.16 nm
there: buckling ratio 0.722, moved charge 0.328 e per cell
there: polar 2.376 eV, flat 2.400 eV per cell
N=30: buckling ratio 0.882
N=60: buckling ratio 0.946
SINGLE CHANGES TO THE ZnO MODEL
electron mass 0.28 m_e, one-subband Fermi energy 3.07 eV
first polar film with that kinetic energy N=20
W=0.10 eV: first polar film N=24
W=0.20 eV: first polar film N=12
compensation at 1.0 eV per e: first polar film N=9
0.1 eV surface energy shifts rigid N* by 0.67 bilayers
LaAlO3 ON SrTiO3, ROUGH PARAMETERS
a 0.38 nm, static eps 24, gap 3.2 eV
gap loss per unit cell 0.992 eV
N=1: gap 2.21 eV
N=2: gap 1.22 eV
N=3: gap 0.22 eV
gap closes at N = 3.23 unit cells
ALL CHECKS PASSED
```
